# Generation lifetime from the plateaus of a swept MOS capacitor

## Readings

I have a p-type silicon MOS capacitor at 300 K with a 50 nm oxide. Its gate voltage is ramped into inversion at a constant rate $R>0$, and its high-frequency capacitance levels off at $C_{sat}$. With the ramp stopped, it relaxes to $C_f$. All capacitances and charges are per unit gate area. The readings are made for this exercise and rounded as data are:

| $R$ (mV/s) | $C_{sat}$ (nF/cm²) | $Y=1/C_{sat}-1/C_f$ (cm²/nF) |
|---|---|---|
| 8 | 8.78 | 0.0151 |
| 12 | 7.66 | 0.0317 |
| 16 | 6.78 | 0.0487 |
| 20 | 6.05 | 0.0665 |
| 24 | 5.50 | 0.0830 |

The relaxed reading is $C_f=$ 10.12 nF/cm². Each capacitance, $C_f$ included, has an independent standard uncertainty $u_C=$ 0.02 nF/cm²; the rates are taken as free of error.

I want the generation lifetime $\tau_g$ and the surface generation velocity $s$.

For the silicon permittivity $\varepsilon_s$ I take the relative value 11.7 (300 K, listed by Ioffe Institute). My model assumes a relative oxide permittivity of 4 and an intrinsic density $n_i=$ 10¹⁰ cm⁻³. The oxide capacitance is then $C_{ox}=$ 70.8 nF/cm².

## What fixes the plateau?

I use uniform doping $N_A$, a depletion region of width $W$ with a sharp edge, and an electron sheet of zero thickness with charge magnitude $Q_n$. The oxide doesn't leak, and the flat-band voltage $V_{FB}$ is constant. Then

$$V_G=V_{FB}+\psi_s+\frac{qN_AW+Q_n}{C_{ox}},\qquad \psi_s=\frac{qN_AW^2}{2\varepsilon_s}.$$

For the electron supply I take, at $W\ge W_f$,

$$\frac{dQ_n}{dt}=qn_i\left(\frac{W-W_f}{\tau_g}+s\right),$$

where $W_f$ is the relaxed width and $s$ is constant. Differentiating the voltage equation and inserting this supply gives

$$qN_A\left(1+\frac{C_{ox}W}{\varepsilon_s}\right)\frac{dW}{dt}=C_{ox}R-qn_i\left(\frac{W-W_f}{\tau_g}+s\right).$$

The bracket on the left is positive. The right side falls linearly with $W$, so $W$ moves towards its zero:

$$W_\infty-W_f=\tau_g\left(\frac{C_{ox}R}{qn_i}-s\right).$$

This is a steady deep-depletion width if $R>R_0$, with $R_0=qn_is/C_{ox}$. On the plateau $\psi_s$ is constant, so the whole ramp current $C_{ox}R$ is met by generation. For $R<R_0$ the zero lies below $W_f$, and any excess width shrinks to $W_f$ in a finite time.

## From width to capacitance

The test signal is too fast for $Q_n$ to follow. Varying $W$ at fixed $Q_n$ gives $1/C=1/C_{ox}+W/\varepsilon_s$. The oxide term cancels in the difference:

$$Y=\frac{W_\infty-W_f}{\varepsilon_s}=b\,(R-R_0),\qquad b=\frac{\tau_gC_{ox}}{\varepsilon_s qn_i}.$$

So I need a straight line: its slope gives $\tau_g$ and its zero gives $s$.

## The fit

With equal weights, least squares on the five points gives

$$b=\sum_i c_iY_i,\quad c_i=\frac{R_i-\bar R}{\sum_j(R_j-\bar R)^2},\qquad R_0=\bar R-\frac{\bar Y}{b}.$$

The slope is 4.26 cm² s/(nF V), and the zero is at $R_0=$ 4.51 mV/s. This lies below the slowest ramp, so all five plateaus are in the range of the formula. Inverting the definitions,

$$\tau_g=\frac{qn_i\varepsilon_s b}{C_{ox}},\qquad s=\frac{C_{ox}R_0}{qn_i},$$

I get $\tau_g=$ 99.9 µs and $s=$ 0.199 cm/s. Putting these back into the model reproduces each $C_{sat}$ to better than $u_C$.

## How do the errors carry through?

To first order, $\delta(1/C)=-\delta C/C^2$. Since $\sum_i c_i=0$, the common term $1/C_f$ drops out of the slope, and an error in $C_f$ can't touch $\tau_g$. Therefore

$$\frac{u(\tau_g)}{\tau_g}=\frac{u_C}{b}\sqrt{\sum_i\frac{c_i^2}{C_i^4}}.$$

This gives $u(\tau_g)=$ 0.91 µs. The fastest ramp alone supplies 72 percent of the variance, because its large $|c_i|$ meets the smallest $C_i$.

The zero does feel $C_f$. Differentiating $R_0$, including its dependence on $b$, gives

$$\delta R_0=\sum_i g_i\,\delta\!\left(\frac1{C_i}\right)+\frac1b\,\delta\!\left(\frac1{C_f}\right),\qquad g_i=-\frac1{5b}+\frac{\bar Y c_i}{b^2},$$

and hence

$$u(s)=\frac{C_{ox}u_C}{qn_i}\sqrt{\sum_i\frac{g_i^2}{C_i^4}+\frac1{b^2C_f^4}}.$$

The result is $u(s)=$ 0.0044 cm/s.

These uncertainties hold $n_i$, $C_{ox}$ and $\varepsilon_s$ fixed. If the true $n_i$ is $f$ times my assumed one, $\tau_g$ must be multiplied by $f$ and $s$ divided by $f$. A factor $f$ in $C_{ox}$ acts the other way round. The product $\tau_gs=\varepsilon_sbR_0$ contains neither. A factor in $\varepsilon_s$ multiplies $\tau_g$ and leaves $s$ alone.

## Did I wait long enough?

The equation of motion also gives the settling time. Let $C_\infty$ be the final capacitance and let the sweep start its approach at $W_f$. The time until a fraction $\delta$ of the gap $W_\infty-W_f$ remains is

$$t_\delta=\tau_g\frac{N_A}{n_i}\left[\frac{C_{ox}}{C_\infty}\ln\frac1\delta-(1-\delta)C_{ox}Y\right].$$

I need the doping here and assume $N_A=$ 10¹⁵ cm⁻³. As a check, $C_f$ gives $W_f=\varepsilon_s(1/C_f-1/C_{ox})=$ 877 nm, and with this doping $\psi_s=$ 0.595 V. The strong-inversion criterion $2(k_BT/q)\ln(N_A/n_i)$ gives 0.595 V.

For the fastest ramp and $\delta=$ 0.01, I find $t_\delta=$ 535 s, during which the gate moves by 12.8 V. If I read every plateau with the same fraction $\delta$ still missing, every $Y_i$ is multiplied by $1-\delta$. Then $\tau_g$ comes out low by the fraction $\delta$, while $R_0$ and $s$ don't change.

## When is a sweep close to equilibrium?

For $R>R_0$ the relative excess width is

$$\frac{W_\infty-W_f}{W_f}=\frac{R-R_0}{R_e},\qquad R_e=\frac{qn_iW_f}{\tau_gC_{ox}}.$$

The condition is thus $R-R_0\ll R_e$. The simpler $R\ll R_e$ is sufficient, and for $s=0$ the two coincide. Here $R_e=$ 19.9 mV/s. At 24 mV/s the excess is 0.981 times $W_f$, so that sweep is far from equilibrium.

## Answer

$\tau_g=$ 99.9 ± 0.91 µs and $s=$ 0.199 ± 0.0044 cm/s, for the assumed $n_i$ and oxide permittivity.

The readings were made from the model with $\tau_g=$ 100 µs and an assumed $s=$ 0.2 cm/s, with small errors added. Both inferred values lie within one standard uncertainty of these.